# Energy costs of two gas-phase decomposition channels of silane: a numerical check

```python
# Result under test: at 0 K, SiH4 -> SiH2(singlet) + H2 costs less energy than
# SiH4 -> SiH3 + H, with correlation and zero-point energy (ZPE) included.
# Energy model: MP2/TZ + [CCSD(T) - MP2]/DZ + Hartree-Fock/DZ ZPE,
# where DZ = def2-SVP and TZ = def2-TZVP.
# r = bond length, angle = H-Si-H angle.
# "mol" = channel giving SiH2 + H2; "rad" = channel giving SiH3 + H.
# Internal quantities are in atomic units; printed energies are in eV.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"           # one core: avoid competing threads
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, cc, mcscf, fci, lib, grad, hessian

lib.num_threads(1)
DZ, TZ = "def2-svp", "def2-tzvp"
PC = const.physical_constants
EV = PC["Hartree energy in eV"][0]
HARTREE_J = PC["Hartree energy"][0]
BOHR_M = PC["Bohr radius"][0]
ANG = BOHR_M * 1e10
AMU = PC["atomic mass constant"][0] / const.m_e
KJMOL = HARTREE_J * const.N_A / 1000
SPIN = {"SiH4": 0, "SiH3": 1, "SiH2": 0, "SiH2_triplet": 2, "H2": 0, "H": 1}


def geometry(name, p):
    """Symbols and positions (bohr) from symmetry parameters."""
    if name == "H":
        return ["H"], np.zeros((1, 3))
    r = p[0]
    if name == "H2":
        return ["H", "H"], r * np.array([[0, 0, -0.5], [0, 0, 0.5]])
    if name == "SiH4":
        d = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
        d = d / np.sqrt(3)
    elif name == "SiH3":
        s = 2 / np.sqrt(3) * np.sin(p[1] / 2)
        phi = 2 * np.pi * np.arange(3) / 3
        d = np.column_stack([s * np.cos(phi), s * np.sin(phi),
                             np.full(3, np.sqrt(1 - s * s))])
    else:
        s, c = np.sin(p[1] / 2), np.cos(p[1] / 2)
        d = np.array([[s, 0, c], [-s, 0, c]])
    return ["Si"] + ["H"] * len(d), np.vstack([np.zeros(3), r * d])


def make_mol(name, p, basis):
    symbols, xyz = geometry(name, p)
    return gto.M(atom=[(s, x.tolist()) for s, x in zip(symbols, xyz)],
                 unit="Bohr", basis=basis, spin=SPIN[name], verbose=0)


def hartree_fock(mol, dm=None, relativistic=False):
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.conv_tol = 1e-10
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def relax(name, start):
    """Newton search for zero slope in the symmetry parameters."""
    p = np.array(start, float)
    dm = None

    def slope(q):
        nonlocal dm
        mf = hartree_fock(make_mol(name, q, DZ), dm)
        dm = mf.make_rdm1()
        g = mf.nuc_grad_method().kernel()
        out = []
        for i in range(len(q)):
            e = np.zeros(len(q))
            e[i] = 1e-5
            dx = (geometry(name, q + e)[1] - geometry(name, q - e)[1]) / 2e-5
            out.append(np.sum(g * dx))
        return np.array(out), mf, g

    s, mf, g = slope(p)
    step = 0.02
    jac = np.column_stack([(slope(p + step * e)[0] - s) / step
                           for e in np.eye(len(p))])
    for _ in range(10):
        if np.max(np.abs(s)) < 2e-5:
            break
        p = p - np.linalg.solve(jac, s)
        s, mf, g = slope(p)
    assert np.max(np.abs(g)) < 1e-4      # all Cartesian forces vanish
    return p, mf


def vibrations(mf, n_rigid):
    """Vibrational quanta and the mass-weighted Hessian."""
    n = mf.mol.natm
    m = np.repeat(mf.mol.atom_mass_list(isotope_avg=True) * AMU, 3)
    h = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    h = (h + h.T) / 2 / np.sqrt(np.outer(m, m))
    w2 = np.linalg.eigvalsh(h)
    w2 = w2[np.argsort(np.abs(w2))]
    assert np.sqrt(np.max(np.abs(w2[:n_rigid]))) * EV < 0.008
    assert np.min(w2[n_rigid:]) > (0.05 / EV) ** 2   # a true minimum
    return np.sqrt(w2[n_rigid:]), h


def core(mol):
    return 5 if mol.nelectron > 2 else None


def mp2_energy(mf):
    if mf.mol.nelectron == 1:
        return mf.e_tot
    return mp.MP2(mf, frozen=core(mf.mol)).run().e_tot


def cc_energy(mf):
    """CCSD(T); one electron needs none, two electrons have no triples."""
    if mf.mol.nelectron == 1:
        return mf.e_tot
    solver = cc.CCSD(mf, frozen=core(mf.mol))
    solver.incore_complete = True        # work arrays stay in memory
    solver.kernel()
    assert solver.converged
    return solver.e_tot + (solver.ccsd_t() if mf.mol.nelectron > 2 else 0.0)


def full_ci(mol):
    """Every distribution of the valence electrons, frozen silicon core."""
    if mol.nelectron == 1:
        return hartree_fock(mol).e_tot
    mf = (scf.ROHF(mol) if mol.spin else scf.RHF(mol)).run(conv_tol=1e-10)
    nc = core(mol) or 0
    na, nb = mol.nelec
    mc = mcscf.CASCI(mf, mol.nao_nr() - nc, (na - nc, nb - nc))
    s = mol.spin / 2
    fci.addons.fix_spin_(mc.fcisolver, ss=s * (s + 1))
    return mc.kernel()[0]


def channels(q):
    """Reaction change of a quantity: (mol, rad)."""
    return np.array([q["SiH2"] + q["H2"] - q["SiH4"],
                     q["SiH3"] + q["H"] - q["SiH4"]])


# Geometries and vibrations
starts = {"SiH4": [1.485 / ANG], "SiH3": [1.485 / ANG, np.radians(111)],
          "SiH2": [1.515 / ANG, np.radians(93.5)], "H2": [0.748 / ANG],
          "SiH2_triplet": [1.482 / ANG, np.radians(118)]}
par, mf_dz, quanta, hess = {"H": []}, {}, {"H": np.array([])}, {}
for name, start in starts.items():
    par[name], mf_dz[name] = relax(name, start)
    if name != "SiH2_triplet":
        quanta[name], hess[name] = vibrations(mf_dz[name],
                                              5 if name == "H2" else 6)
mf_dz["H"] = hartree_fock(make_mol("H", [], DZ))
species = ["SiH4", "SiH3", "SiH2", "H2", "H"]
zpe = {s: quanta[s].sum() / 2 for s in species}


def stretch_scan(name):
    """Curvatures in r (HF, MP2) and the MP2 energy gained by relaxing r."""
    d = 0.02
    hf, pt = [], []
    for shift in (-d, 0.0, d):
        mf = hartree_fock(make_mol(name, par[name] + shift, DZ),
                          mf_dz[name].make_rdm1())
        hf.append(mf.e_tot)
        pt.append(mp2_energy(mf))
    k_hf = (hf[0] - 2 * hf[1] + hf[2]) / d**2
    k_pt = (pt[0] - 2 * pt[1] + pt[2]) / d**2
    slope = (pt[2] - pt[0]) / (2 * d)
    return k_hf, k_pt, slope**2 / (2 * k_pt)


k_si, k_si_mp2, relax_si = stretch_scan("SiH4")
k_hh, k_hh_mp2, relax_hh = stretch_scan("H2")
# Breathing mode of silane: energy differences against the analytic Hessian
m_h = mf_dz["H2"].mol.atom_mass_list(isotope_avg=True)[0] * AMU
breath_fd = np.sqrt(k_si / (4 * m_h))
v = geometry("SiH4", par["SiH4"])[1].ravel()
v = v / np.linalg.norm(v)
breath_hess = np.sqrt(v @ hess["SiH4"] @ v)
assert abs(breath_fd / breath_hess - 1) < 0.005
assert abs(np.sqrt(2 * k_hh / m_h) / quanta["H2"][0] - 1) < 0.005

# Electronic energies
hf_dz = {s: mf_dz[s].e_tot for s in species}
mp_dz = {s: mp2_energy(mf_dz[s]) for s in species}
cc_dz = {s: cc_energy(mf_dz[s]) for s in species}
hf_tz, mp_tz, cc_tz, rel = {}, {}, {}, {}
for s in species:
    mf = hartree_fock(make_mol(s, par[s], TZ))
    hf_tz[s], mp_tz[s] = mf.e_tot, mp2_energy(mf)
    if s in ("SiH4", "SiH2", "H2"):
        cc_tz[s] = cc_energy(mf)
    rel[s] = hartree_fock(mf_dz[s].mol, mf_dz[s].make_rdm1(),
                          True).e_tot - hf_dz[s]
elec = {s: mp_tz[s] + cc_dz[s] - mp_dz[s] for s in species}
e0 = {s: elec[s] + zpe[s] for s in species}
assert abs(hf_tz["H"] + 0.5) < 5e-4          # exact hydrogen atom: -1/2

# Correlation tests
assert abs(full_ci(mf_dz["H2"].mol) - cc_dz["H2"]) < 2e-6
small = {s: make_mol(s, par[s], "sto-3g") for s in species}
ci_small = channels({s: full_ci(small[s]) for s in species})
cc_small = channels({s: cc_energy(hartree_fock(small[s])) for s in species})
ci_error = (cc_small - ci_small) * EV
assert np.max(np.abs(ci_error)) < 0.05
direct_mol = cc_tz["SiH2"] + cc_tz["H2"] - cc_tz["SiH4"]
additive_error = (channels(elec)[0] - direct_mol) * EV
assert abs(additive_error) < 0.1

# Main comparison
cost = channels(e0) * EV
gap = cost[1] - cost[0]
bond_hh = (2 * e0["H"] - e0["H2"]) * EV
bond_second = (e0["SiH2"] + e0["H"] - e0["SiH3"]) * EV
assert cost[0] < cost[1]
triplet = (cc_energy(mf_dz["SiH2_triplet"]) - cc_dz["SiH2"]) * EV
assert triplet > 0

# Rough estimates of neglected effects, as shifts of (mol, rad).
# The cubic basis extrapolation fails here: going from TZ to def2-QZVPP raises
# the MP2 costs by about 0.055 eV (mol) and 0.132 eV (rad).
# total_size uses that extrapolation and the composite error of mol only.
# With the def2-QZVPP change and the composite errors of both channels, the sum
# is about 0.12 eV, still far below the gap.
corr_step = {s: (mp_tz[s] - hf_tz[s]) - (mp_dz[s] - hf_dz[s])
             for s in species}
basis_shift = channels(corr_step) * 8 / 19 * EV
f_si, f_hh = np.sqrt(k_si_mp2 / k_si), np.sqrt(k_hh_mp2 / k_hh)
zpe_shift = channels({s: zpe[s] * ((f_hh if s == "H2" else f_si) - 1)
                      for s in species}) * EV
rel_shift = channels(rel) * EV
total_size = (abs(basis_shift[1] - basis_shift[0]) + abs(additive_error)
              + abs(zpe_shift[1] - zpe_shift[0])
              + abs(rel_shift[1] - rel_shift[0])
              + (relax_si + relax_hh) * EV)
assert gap > total_size

# Free energies at deposition conditions
T, P_TORR = 900.0, 0.5
kT = const.k * T / HARTREE_J
pressure = P_TORR * const.torr * BOHR_M**3 / HARTREE_J
SYMMETRY = {"SiH4": 12, "SiH3": 3, "SiH2": 2, "H2": 2}


def wavelength(mass):
    return np.sqrt(2 * np.pi / (mass * kT))


def inertia(name):
    m = mf_dz[name].mol.atom_mass_list(isotope_avg=True) * AMU
    x = geometry(name, par[name])[1]
    x = x - m @ x / m.sum()
    return np.linalg.eigvalsh(np.sum(m * np.sum(x * x, axis=1)) * np.eye(3)
                              - (x * m[:, None]).T @ x)


def q_rot(name):
    if name == "H":
        return 1.0
    i = inertia(name)
    if name == "H2":
        return 2 * i[2] * kT / SYMMETRY[name]
    return np.sqrt(np.pi * np.prod(2 * i * kT)) / SYMMETRY[name]


def q_vib(name):
    return np.prod(1 / (1 - np.exp(-quanta[name] / kT)))


def free_energy(name):
    mass = mf_dz[name].mol.atom_mass_list(isotope_avg=True).sum() * AMU
    q = kT / pressure / wavelength(mass)**3 * q_rot(name) * q_vib(name)
    return e0[name] - kT * np.log(q * (SPIN[name] + 1))


# Level sums: particle in a box, linear rotor, spherical top, oscillators
box = 400.0
n = np.arange(1, 5000)
box_sum = np.exp(-(n * np.pi / box)**2 / (2 * m_h * kT)).sum()
assert abs(box_sum * wavelength(m_h) / box - 1) < 0.01
J = np.arange(0, 400)
lin = ((2 * J + 1) * np.exp(-J * (J + 1) / (2 * inertia("H2")[2] * kT))).sum()
assert abs(q_rot("H2") / (lin / 2) - 1) < 0.05
top = ((2 * J + 1)**2
       * np.exp(-J * (J + 1) / (2 * inertia("SiH4")[0] * kT))).sum()
assert abs(q_rot("SiH4") / (top / 12) - 1) < 0.01
levels = np.exp(-np.outer(quanta["SiH4"], np.arange(300)) / kT).sum(axis=1)
assert abs(np.prod(levels) / q_vib("SiH4") - 1) < 1e-8
free = channels({s: free_energy(s) for s in species}) * EV
assert free[0] < free[1]


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


for s in ("SiH4", "SiH3", "SiH2", "SiH2_triplet", "H2"):
    show(f"{s} bond length", par[s][0] * ANG, "angstrom", 4)
    if len(par[s]) == 2:
        show(f"{s} H-Si-H angle", np.degrees(par[s][1]), "degree", 1)
for s in species[:4]:
    show(f"{s} zero-point energy", zpe[s] * EV)
show("SiH4 breathing quantum, energy differences", breath_fd * EV, digits=4)
show("SiH4 breathing quantum, Hessian", breath_hess * EV, digits=4)
show("SiH3 spin square (pure doublet 0.75)",
     mf_dz["SiH3"].spin_square()[0], "hbar^2", 4)
for i, label in enumerate(("mol", "rad")):
    show(f"{label} HF/TZ electronic", channels(hf_tz)[i] * EV)
    show(f"{label} MP2/TZ electronic", channels(mp_tz)[i] * EV)
    show(f"{label} CCSD(T)-MP2 correction, DZ",
         (channels(cc_dz) - channels(mp_dz))[i] * EV)
    show(f"{label} composite electronic", channels(elec)[i] * EV)
    show(f"{label} zero-point change", channels(zpe)[i] * EV)
    show(f"{label} final cost at 0 K", cost[i])
    show(f"{label} final cost at 0 K", cost[i] / EV * KJMOL, "kJ/mol", 1)
show("gap rad - mol at 0 K", gap)
show("H-H bond energy at 0 K", bond_hh)
show("H2Si-H bond energy at 0 K", bond_second)
show("triplet above singlet SiH2, CCSD(T)/DZ electronic", triplet)
show("mol CCSD(T) minus full CI, minimal basis", ci_error[0], digits=4)
show("rad CCSD(T) minus full CI, minimal basis", ci_error[1], digits=4)
show("mol direct CCSD(T)/TZ electronic", direct_mol * EV)
show("mol composite minus direct", additive_error)
for i, label in enumerate(("mol", "rad")):
    show(f"{label} basis extrapolation shift", basis_shift[i])
    show(f"{label} correlation shift of ZPE", zpe_shift[i], digits=4)
    show(f"{label} scalar relativity shift", rel_shift[i], digits=4)
show("MP2 bond relaxation, SiH4 + H2", (relax_si + relax_hh) * EV, digits=4)
show("incomplete sum of effects on gap, an underestimate", total_size)
print(f"deposition conditions: {T:.0f} K, {P_TORR:.1f} Torr")
show("mol free energy change", free[0])
show("rad free energy change", free[1])
print("done: every assertion held")
```

Output:

```
SiH4 bond length: 1.4813 angstrom
SiH3 bond length: 1.4811 angstrom
SiH3 H-Si-H angle: 111.0 degree
SiH2 bond length: 1.5151 angstrom
SiH2 H-Si-H angle: 93.5 degree
SiH2_triplet bond length: 1.4762 angstrom
SiH2_triplet H-Si-H angle: 118.3 degree
H2 bond length: 0.7469 angstrom
SiH4 zero-point energy: 0.898 eV
SiH3 zero-point energy: 0.613 eV
SiH2 zero-point energy: 0.338 eV
H2 zero-point energy: 0.285 eV
SiH4 breathing quantum, energy differences: 0.2916 eV
SiH4 breathing quantum, Hessian: 0.2916 eV
SiH3 spin square (pure doublet 0.75): 0.7541 hbar^2
mol HF/TZ electronic: 2.703 eV
mol MP2/TZ electronic: 2.731 eV
mol CCSD(T)-MP2 correction, DZ: -0.154 eV
mol composite electronic: 2.577 eV
mol zero-point change: -0.276 eV
mol final cost at 0 K: 2.301 eV
mol final cost at 0 K: 222.0 kJ/mol
rad HF/TZ electronic: 3.298 eV
rad MP2/TZ electronic: 3.945 eV
rad CCSD(T)-MP2 correction, DZ: 0.123 eV
rad composite electronic: 4.068 eV
rad zero-point change: -0.285 eV
rad final cost at 0 K: 3.783 eV
rad final cost at 0 K: 365.0 kJ/mol
gap rad - mol at 0 K: 1.482 eV
H-H bond energy at 0 K: 4.310 eV
H2Si-H bond energy at 0 K: 2.828 eV
triplet above singlet SiH2, CCSD(T)/DZ electronic: 0.786 eV
mol CCSD(T) minus full CI, minimal basis: -0.0024 eV
rad CCSD(T) minus full CI, minimal basis: -0.0000 eV
mol direct CCSD(T)/TZ electronic: 2.594 eV
mol composite minus direct: -0.017 eV
mol basis extrapolation shift: -0.016 eV
mol correlation shift of ZPE: 0.0082 eV
mol scalar relativity shift: -0.0169 eV
rad basis extrapolation shift: 0.021 eV
rad correlation shift of ZPE: 0.0040 eV
rad scalar relativity shift: -0.0036 eV
MP2 bond relaxation, SiH4 + H2: 0.0007 eV
incomplete sum of effects on gap, an underestimate: 0.073 eV
deposition conditions: 900 K, 0.5 Torr
mol free energy change: 0.515 eV
rad free energy change: 2.035 eV
done: every assertion held
```
